# Coupled phonon–plasmon modes in doped GaAs

## Problem

In a polar semiconductor, a longitudinal lattice vibration carries an electric field. So does a longitudinal oscillation of free electrons. Each field drives the other motion, and when the two frequencies are comparable the motions mix strongly.

Consider uniformly doped n-type GaAs with longitudinal optical (LO) frequency $\omega_L=292$ cm$^{-1}$ and transverse optical (TO) frequency $\omega_T=268$ cm$^{-1}$. The doping makes the screened plasma frequency $\omega_p$ equal to $\omega_L$. Here "screened" means screened by the bound electrons alone, through the high-frequency constant $\varepsilon_\infty$:

$$\omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_\infty m},$$

where $n$ is the electron density and $m$ the effective mass.

1. Derive the equation for the longitudinal modes at long wavelength and without damping, and find their frequencies.
2. Find how each mode divides its kinetic energy between ions and electrons, and whether their polarizations add or oppose.
3. Find the electron density for $\varepsilon_\infty=10.9$ and $m=0.067\,m_0$.
4. Estimate how collisions, a finite wavevector, temperature and band nonparabolicity alter the answer in a real sample.

The formulas use angular frequencies. Since the mode equation is homogeneous in frequency, the factor $2\pi c$ cancels and wavenumbers may be inserted directly. Fields vary as $e^{-i\omega t}$.

## Hints

**Hint 1.** With no external charge, what does $\nabla\cdot\mathbf D=0$ say about a longitudinal plane wave?

**Hint 2.** Find the polarization that a field $E$ produces in the ions and in the electrons. Fix the ionic coupling strength by requiring the undoped crystal to have its longitudinal mode at $\omega_L$.

**Hint 3.** For the energy shares, scale each displacement by the square root of its mass density. The two equations of motion then form a symmetric matrix. Look at its diagonal when $\omega_p=\omega_L$.

**Hint 4.** An electron moving with velocity $v$ along the wavevector $q$ feels the frequency $\omega-qv$.

## Full solution

### The longitudinal condition

For a plane wave, $\nabla\cdot\mathbf D=0$ becomes $\mathbf q\cdot\mathbf D=0$. In a longitudinal wave $\mathbf D$ is parallel to $\mathbf q$, so $D=0$. Since $D=\varepsilon_0\varepsilon(\omega)E$, a mode with $E\ne0$ requires

$$\varepsilon(\omega)=0 .$$

The alternative, $E=0$, gives nothing new. Free electrons oscillating at $\omega\neq0$ would then have no displacement, and $D=0$ would force the ionic polarization to vanish too.

### The two polarizations

Let $w$ be the relative displacement of the two ions in a pair, $\mu$ their reduced mass, $Ze$ the Born effective charge and $N$ the number of pairs per volume. Then

$$\mu\ddot w=-\mu\omega_T^2w+ZeE .$$

Replacing $\ddot w$ by $-\omega^2w$ gives

$$w=\frac{ZeE}{\mu(\omega_T^2-\omega^2)},\qquad
P_{\rm lat}=NZew=\frac{\varepsilon_0\varepsilon_\infty S^2}{\omega_T^2-\omega^2}E,\qquad
S^2=\frac{NZ^2e^2}{\varepsilon_0\varepsilon_\infty\mu}.$$

For free electrons of charge $-e$ and displacement $u$, $m\ddot u=-eE$, so

$$u=\frac{eE}{m\omega^2},\qquad
P_{\rm el}=-neu=-\varepsilon_0\varepsilon_\infty\frac{\omega_p^2}{\omega^2}E .$$

The bound electrons contribute $\varepsilon_0(\varepsilon_\infty-1)E$. Therefore

$$D=\varepsilon_0\varepsilon_\infty E+P_{\rm lat}+P_{\rm el},\qquad
\frac{\varepsilon(\omega)}{\varepsilon_\infty}=1+\frac{S^2}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}.$$

Without free electrons the zero must lie at $\omega_L$. Setting $1+S^2/(\omega_T^2-\omega_L^2)=0$ gives

$$S^2=\omega_L^2-\omega_T^2 .$$

### The mode equation

The first two terms of $\varepsilon/\varepsilon_\infty$ combine into $(\omega_L^2-\omega^2)/(\omega_T^2-\omega^2)$. Multiplying $\varepsilon=0$ by $\omega^2(\omega_T^2-\omega^2)$ gives

$$\omega^2(\omega_L^2-\omega^2)-\omega_p^2(\omega_T^2-\omega^2)=0,$$

and, after a change of sign,

$$\omega^4-(\omega_L^2+\omega_p^2)\omega^2+\omega_p^2\omega_T^2=0 .$$

The multiplication adds no false root: for nonzero $\omega_p$ and $S$, the left side is nonzero at both $\omega=0$ and $\omega=\omega_T$. The quadratic formula for $\omega^2$ gives

$$\omega_\pm^2=\frac{\omega_L^2+\omega_p^2\pm\sqrt{(\omega_L^2+\omega_p^2)^2-4\omega_p^2\omega_T^2}}{2}.$$

For $\omega_p=\omega_L$ the quantity under the root is $4\omega_L^4-4\omega_L^2\omega_T^2=4\omega_L^2S^2$, so

$$\omega_\pm^2=\omega_L^2\pm\omega_LS .$$

The numbers are

$$S=\sqrt{292^2-268^2}=\sqrt{85264-71824}=115.93\ \mathrm{cm^{-1}},\qquad \omega_LS=33852\ \mathrm{cm^{-2}},$$

$$\omega_-^2=85264-33852=51412\ \mathrm{cm^{-2}},\qquad
\omega_+^2=85264+33852=119116\ \mathrm{cm^{-2}} .$$

Hence $\omega_-=226.7$ cm$^{-1}$ (28.1 meV) and $\omega_+=345.1$ cm$^{-1}$ (42.8 meV). To the precision of the inputs, the modes lie at **227 and 345 cm$^{-1}$**.

### Where the modes can lie

With $x=\omega^2$,

$$\frac{d}{dx}\frac{\varepsilon}{\varepsilon_\infty}=\frac{S^2}{(\omega_T^2-x)^2}+\frac{\omega_p^2}{x^2}>0 .$$

Between $x=0$ and $x=\omega_T^2$ the function rises from $-\infty$ to $+\infty$, so it has one zero there. Above $\omega_T^2$ it rises from $-\infty$ to 1 and has one more. At $\omega_L$ it equals $-\omega_p^2/\omega_L^2<0$, so the second zero lies above $\omega_L$. In this undamped model, no density puts a longitudinal mode between $\omega_T$ and $\omega_L$.

Two limits show what the modes become.

- **Low density.** The upper mode tends to $\omega_L$. Since the product of the squared roots is $\omega_p^2\omega_T^2$, the lower mode tends to $\omega_p\omega_T/\omega_L$. This is a plasma oscillation slow enough for the ions to help screen it. At one quarter of the density, $\omega_p=146$ cm$^{-1}$ and the estimate is 134 cm$^{-1}$; the full formula gives 130.8 cm$^{-1}$, with the upper mode at 299.1 cm$^{-1}$.
- **High density.** The lower mode tends to $\omega_T$, because the electrons cancel the field that had raised the lattice frequency to $\omega_L$. The sum of the squared roots then gives $\omega_+^2\to\omega_p^2+S^2$. At four times the density, $\omega_p=584$ cm$^{-1}$ and the estimate for $\omega_+$ is 595 cm$^{-1}$; the full formula gives 598.2 cm$^{-1}$, with the lower mode at 261.6 cm$^{-1}$.

### Energy shares and polarizations

Define

$$Q_l=\sqrt{N\mu}\,w,\qquad Q_e=-\sqrt{nm}\,u .$$

The kinetic energy density is then $\tfrac12(\dot Q_l^2+\dot Q_e^2)$. The minus sign makes a positive $Q_e$ correspond to a positive polarization. From the definitions of $S$ and $\omega_p$,

$$P_{\rm lat}=\sqrt{\varepsilon_0\varepsilon_\infty}\,S\,Q_l,\qquad
P_{\rm el}=\sqrt{\varepsilon_0\varepsilon_\infty}\,\omega_pQ_e .$$

The condition $D=0$ fixes the field:

$$E=-\frac{P_{\rm lat}+P_{\rm el}}{\varepsilon_0\varepsilon_\infty}
=-\frac{SQ_l+\omega_pQ_e}{\sqrt{\varepsilon_0\varepsilon_\infty}} .$$

In the scaled coordinates the equations of motion are $\ddot Q_l=-\omega_T^2Q_l+\sqrt{\varepsilon_0\varepsilon_\infty}\,SE$ and $\ddot Q_e=\sqrt{\varepsilon_0\varepsilon_\infty}\,\omega_pE$. Inserting $E$ and using $\omega_T^2+S^2=\omega_L^2$ gives

$$\omega^2\begin{pmatrix}Q_l\\Q_e\end{pmatrix}=
\begin{pmatrix}\omega_L^2&S\omega_p\\S\omega_p&\omega_p^2\end{pmatrix}
\begin{pmatrix}Q_l\\Q_e\end{pmatrix}.$$

At $\omega_p=\omega_L$ the diagonal elements are equal. The eigenvectors are therefore $(1,1)$ for $\omega_+$ and $(1,-1)$ for $\omega_-$. Each mode has half its kinetic energy in the ions and half in the electrons, so the energy shares give no reason to call one the phonon and the other the plasmon at this density.

The polarizations are not equal in size:

$$\frac{P_{\rm el}}{P_{\rm lat}}=\pm\frac{\omega_L}{S}=\pm2.519 .$$

They add in the upper mode and oppose each other in the lower one. This accounts for the positions of the modes. In the upper mode the total polarization is $3.519\,P_{\rm lat}$, and its field pushes the ions back, so $\omega_+^2=\omega_T^2+3.519\,S^2$. In the lower mode the total is $-1.519\,P_{\rm lat}$. The field now pulls the ions further out and softens their motion to $\omega_-^2=\omega_T^2-1.519\,S^2$, below the transverse frequency.

### The density

Solving the definition of $\omega_p$ for $n$,

$$n=\frac{\varepsilon_0\varepsilon_\infty m\,\omega_p^2}{e^2}=6.94\times10^{17}\ \mathrm{cm^{-3}},$$

where $\omega_p=2\pi c\times292$ cm$^{-1}=5.50\times10^{13}$ s$^{-1}$. The LO–TO splitting also fixes the Born charge through $Z=(S/e)\sqrt{\mu\varepsilon_0\varepsilon_\infty/N}$. A cubic cell of edge 0.565 nm contains four ion pairs, and the result is $Z=2.20$.

### Collisions

Add a friction term $-\gamma\dot u$ to the electron acceleration and $-\Gamma\dot w$ to the ionic one. With $e^{-i\omega t}$, this replaces $\omega^2$ by $\omega^2+i\gamma\omega$ in the electron response and by $\omega^2+i\Gamma\omega$ in the ionic response. The mode equation becomes

$$(\omega_L^2-\omega^2-i\Gamma\omega)(\omega^2+i\gamma\omega)=\omega_p^2(\omega_T^2-\omega^2-i\Gamma\omega).$$

A rough mobility $\mu_e=3000$ cm$^2$/Vs gives $\gamma=e/(m\mu_e)=46.5$ cm$^{-1}$, expressed as a wavenumber. Take $\Gamma=2.4$ cm$^{-1}$. The complex roots have real parts 227.2 and 343.7 cm$^{-1}$ and full widths $-2\,\mathrm{Im}\,\omega$ of 24.6 and 24.2 cm$^{-1}$.

The widths follow from the equal energy shares. To first order, each mode has the mean friction rate $(\gamma+\Gamma)/2=24.4$ cm$^{-1}$. Collisions thus broaden the modes much more than they shift them, and the separation of about 117 cm$^{-1}$ remains well resolved. The DC mobility is a rough guide here, since the scattering rate at the mode frequency may differ.

### Finite wavevector

Light scattering excites the modes at a nonzero $q$. For backscattered light of wavelength $\lambda=1064$ nm and refractive index $n_r=3.5$, neglecting the small change of wavelength on scattering, $q=4\pi n_r/\lambda=0.0413$ nm$^{-1}$.

Treat the electrons as a set of beams. For a beam of velocity $v$ along $q$, the time derivative following the electrons is $-i(\omega-qv)$. Its displacement is therefore $eE/[m(\omega-qv)^2]$. If $g(v)$ is the normalized equilibrium distribution of this velocity component, then

$$\frac{\omega_p^2}{\omega^2}\ \longrightarrow\ \omega_p^2\int\frac{g(v)\,dv}{(\omega-qv)^2}
\simeq\frac{\omega_p^2}{\omega^2}\left(1+\frac{3\sigma^2}{\omega^2}\right),\qquad \sigma^2=q^2\langle v^2\rangle .$$

The linear term vanishes because $g$ is even. To the same order, the right side is $\omega_p^2/(\omega^2-3\sigma^2)$. The electron pressure therefore adds $3\sigma^2$ to the electronic diagonal element of the matrix. Since electrons make up half of each mode, first-order perturbation theory raises both values of $\omega^2$ by $3\sigma^2/2$.

At 300 K, $\sigma=64.5$ cm$^{-1}$ and $3\sigma^2/2=6240$ cm$^{-2}$. The estimates are $\sqrt{51412+6240}=240$ cm$^{-1}$ and $\sqrt{119116+6240}=354$ cm$^{-1}$. The full velocity integral, without collisions, gives 241.2 and 355.5 cm$^{-1}$.

The integral also contains Landau damping, the absorption by electrons that travel with the wave at $v=\omega/q$. These velocities are 3.7 and 5.5 times the rms value for the two modes, far in the tail of $g$. The Landau widths are accordingly small, 1.1 cm$^{-1}$ for the lower mode and below 0.001 cm$^{-1}$ for the upper.

This treatment is a semiclassical mean-field one. The recoil energy it omits, $\hbar^2q^2/2m$, is about 1 meV, against mode energies of 28 and 43 meV.

### Temperature and band shape

The Fermi energy at 0 K is 42.7 meV, while $k_BT=25.9$ meV at 300 K, where the chemical potential is 26.3 meV. The electrons are neither fully degenerate nor classical, so the velocity integral uses the Fermi–Dirac distribution. At $q=0$ in a parabolic band, the distribution drops out of the mode equation altogether.

A real conduction band flattens away from parabolic form. A common two-band estimate is

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad \alpha=\frac{(1-m/m_0)^2}{E_g},$$

with gap $E_g=1.42$ eV. Differentiating gives $(1+2\alpha E)\,dE/dk=\hbar^2k/m$, so the ratio of momentum to velocity at the Fermi surface is $m(1+2\alpha E)$. At 0 K this is the mass that enters $\omega_p$. It is 1.053 times the band-edge mass at the self-consistent density. With $\omega_p$ held at 292 cm$^{-1}$, the long-wavelength modes stay where they were, but the required density rises to $7.31\times10^{17}$ cm$^{-3}$ in this 0 K estimate. At 300 K the mean electron energy, $\tfrac32m\langle v^2\rangle\approx49$ meV, is nearly twice its 0 K value of $\tfrac35\times42.7\approx26$ meV, so the correction to the density is larger: averaging over the Fermi–Dirac distribution in the same two-band model gives about 10%, or $7.6\times10^{17}$ cm$^{-3}$.

### Comparison with a real sample

A density near $7\times10^{17}$ cm$^{-3}$ is ordinary for n-type GaAs, and the mobility, mass and dielectric constant used here are rough typical values. Of the effects estimated, the finite wavevector moves the frequencies most: 6% up for the lower mode and 3% up for the upper, relative to the $q=0$ values. Reading these shifted frequencies with the $q=0$ formula would therefore overestimate the density, by about 35% from the lower mode and 12% from the upper, when collisions are neglected and the band is parabolic. Nonparabolicity acts in the opposite direction. At fixed $n=6.94\times10^{17}$ cm$^{-3}$ and 300 K it lowers the $q=0$ modes by about 6 and 8 cm$^{-1}$, and together with the finite wavevector it places them near 234 and 345 cm$^{-1}$. Read with the band-edge mass, the upper mode then shows almost no bias and the lower about 15%. Collisions mainly set the widths. Collisions and the finite wavevector were treated separately, so their joint result is not given here. Real samples may also have a depleted surface layer; where $n=0$, the model returns the uncoupled LO mode at 292 cm$^{-1}$.

## Variation 1: density from a measured mode

*The upper mode of another sample lies at 299.1 cm$^{-1}$. Find its density, and decide which mode measures density more sensitively. Use the undamped $q=0$ model with a parabolic band.*

Solve the mode equation for $\omega_p^2$:

$$\omega_p^2=\frac{\omega^2(\omega_L^2-\omega^2)}{\omega_T^2-\omega^2}
=\frac{89461\times(-4197)}{-17637}=2.13\times10^4\ \mathrm{cm^{-2}} .$$

This gives $\omega_p=146$ cm$^{-1}$, half the earlier value. The density is one quarter of the earlier one, $1.7\times10^{17}$ cm$^{-3}$. The lower mode then lies at about 131 cm$^{-1}$.

For the sensitivity, differentiate the mode equation with respect to $\omega_p^2$:

$$\frac{d\omega^2}{d\omega_p^2}=\frac{\omega^2-\omega_T^2}{2\omega^2-\omega_L^2-\omega_p^2}.$$

This equals 0.24 for the upper mode and 0.76 for the lower. Since $d\omega=d\omega^2/(2\omega)$ and $\omega_p^2\propto n$, a 1% change in density moves the upper mode by 0.09 cm$^{-1}$ and the lower by 0.6 cm$^{-1}$. A reading error of 1 cm$^{-1}$ therefore means a density error of about 12% from the upper mode and 1.6% from the lower. Within this undamped $q=0$ model, the lower mode is the better gauge at this density.

A real spectrum can reverse the choice. With the collision rates used earlier, the lower mode is about 44 cm$^{-1}$ wide and the upper only 5 cm$^{-1}$. At 300 K and the backscattering wavevector used earlier, electron motion alone also raises the lower mode from 131 to about 174 cm$^{-1}$ and gives it a Landau width of about 25 cm$^{-1}$, but it raises the upper by only about 1.3 cm$^{-1}$, a density bias of about 15%. Reading that collisionless lower mode with the $q=0$ formula would nearly double the inferred density. In a number-conserving relaxation-time (Mermin) treatment, collisions reduce this shift, but the inferred density is still too high by 50 to 70%, depending on whether the peak of $\mathrm{Im}(-1/\varepsilon)$ or the complex root is read.

## Variation 2: the other meaning of "screened"

*Suppose the quoted 292 cm$^{-1}$ had been screened by the static constant $\varepsilon_s$ of the undoped crystal. Where are the modes?*

Setting $\omega=0$ in the lattice part of $\varepsilon$ gives $\varepsilon_s/\varepsilon_\infty=\omega_L^2/\omega_T^2=1.187$. The frequency that belongs in the mode equation is still the one screened by $\varepsilon_\infty$:

$$\omega_p^2=\omega_L^2\,\frac{\varepsilon_s}{\varepsilon_\infty}=\frac{\omega_L^4}{\omega_T^2}=101219\ \mathrm{cm^{-2}},\qquad \omega_p=318\ \mathrm{cm^{-1}} .$$

The sum of the squared roots is $85264+101219=186483$ cm$^{-2}$. Their product is $\omega_p^2\omega_T^2=\omega_L^4$. Thus

$$\omega_\pm^2=\frac{186483\pm\sqrt{186483^2-4\times85264^2}}{2}
=\frac{186483\pm75473}{2}\ \mathrm{cm^{-2}},$$

which gives 236 and 362 cm$^{-1}$. The density is larger by the factor 1.187, or $8.2\times10^{17}$ cm$^{-3}$. The choice of screening constant thus moves the modes by 9 and 17 cm$^{-1}$, so a quoted plasma frequency needs its screening stated.

## Computed results

```
LO, TO, screened plasma: 292, 268, 292 cm^-1
L^2 + P^2 = 170528 cm^-2
P^2 T^2 = 6.12400e+09 cm^-4
sqrt(L^2 - T^2) = 115.93 cm^-1
L sqrt(L^2 - T^2) = 33852 cm^-2
squared modes: 51412, 119116 cm^-2
lower mode: 226.7 cm^-1 = 28.1 meV
upper mode: 345.1 cm^-1 = 42.8 meV
density x 0.25: modes 130.8, 299.1 cm^-1
density x 1.00: modes 226.7, 345.1 cm^-1
density x 4.00: modes 261.6, 598.2 cm^-1
lattice kinetic share, low/high: 0.500, 0.500
P_el/P_lat, low/high: -2.519, 2.519
eps_inf: 10.9; mass: 0.067 m0
lattice constant: 0.565 nm; gap: 1.42 eV
ion masses Ga, As: 69.72, 74.92 u
carrier density: 6.94e+17 cm^-3
Born charge from LO-TO splitting: 2.20 e
mobility: 3000 cm2/Vs; TO width: 2.4 cm^-1
electron collision rate: 46.5 cm^-1
with collisions, lower: 227.2 cm^-1, full width 24.6 cm^-1
with collisions, upper: 343.7 cm^-1, full width 24.2 cm^-1
temperature: 300 K; kT: 25.9 meV
Fermi energy at 0 K: 42.7 meV
chemical potential at 300 K: 26.3 meV
light: 1064 nm; refractive index: 3.5
backscattering wavevector: 0.0413 nm^-1
q times rms v_x: 64.5 cm^-1
finite q, no collisions, lower: 241.2 cm^-1, Landau full width 1.1 cm^-1
finite q, no collisions, upper: 355.5 cm^-1, Landau full width 0.00035 cm^-1
nonparabolic mass factor (0 K): 1.053
density with nonparabolic band: 7.31e+17 cm^-3
```
